# Partial Waves of the Yukawa Potential and Born Phase Shifts: a numerical check

```python
"""
Result under test: for the Yukawa potential V(r) = g exp(-mu r)/r the
partial-wave element V_l(k',k) = int j_l(k'r) V(r) j_l(kr) r^2 dr equals
g Q_l(z)/(2 k k'), z = (k^2 + k'^2 + mu^2)/(2 k k'), and the Born phase shift
-(2 m k/hbar^2) V_l(k,k) falls with l like exp(-alpha l)/sqrt(l), where
cosh(alpha) = 1 + mu^2/(2 k^2).
Symbols: j_l spherical Bessel function, Q_l Legendre function of the second
kind, g coupling, mu inverse range, k wave number, m reduced mass.
Units: hbar = m = mu = 1, so lengths are in 1/mu and wave numbers in mu.
"""
import math
import numpy as np
import mpmath as mp
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import spherical_jn, spherical_yn, eval_legendre

g, k, k_off = -0.5, 2.0, 3.0

nodes, weights = np.polynomial.legendre.leggauss(500)
r_grid = 30.0 * (nodes + 1.0)
r_weight = 30.0 * weights


def radial_element(l, k1, k2, coupling=g):
    """V_l(k1,k2) from its definition, by quadrature over r."""
    f = spherical_jn(l, k1 * r_grid) * spherical_jn(l, k2 * r_grid)
    return coupling * np.sum(r_weight * r_grid * np.exp(-r_grid) * f)


def legendre_q(l, z):
    """Q_l(z) for z > 1 from its hypergeometric series in 1/z^2."""
    z = mp.mpf(z)
    front = mp.sqrt(mp.pi) * mp.gamma(l + 1) / mp.gamma(l + mp.mpf(3) / 2)
    series = mp.hyp2f1(mp.mpf(l + 1) / 2, mp.mpf(l + 2) / 2,
                       l + mp.mpf(3) / 2, 1 / z**2)
    return float(front * series / (2 * z)**(l + 1))


def argument(k1, k2):
    return (k1**2 + k2**2 + 1.0) / (2.0 * k1 * k2)


def born_phase(l, k1):
    return -g / k1 * legendre_q(l, argument(k1, k1))


def full_tangent(l, k1, coupling):
    """tan(delta_l) from integration of the full radial equation."""
    r0, r_end = 1e-3, 30.0
    c = coupling / (l + 1.0)
    start = [r0**(l + 1) * (1 + c * r0),
             r0**l * ((l + 1) + (l + 2) * c * r0)]

    def rhs(r, y):
        strength = (l * (l + 1) / r**2
                    + 2 * coupling * math.exp(-r) / r - k1**2)
        return [y[1], strength * y[0]]

    sol = solve_ivp(rhs, (r0, r_end), start, method="DOP853",
                    rtol=1e-11, atol=1e-40)
    assert sol.success
    u, du = sol.y[:, -1]
    x = k1 * r_end
    j, y = spherical_jn(l, x), spherical_yn(l, x)
    dj = k1 * (j + x * spherical_jn(l, x, derivative=True))
    dy = k1 * (y + x * spherical_yn(l, x, derivative=True))
    return (dj * u - x * j * du) / (dy * u - x * y * du)


z_on, z_off = argument(k, k), argument(k, k_off)
alpha = math.acosh(z_on)
decay = math.exp(-alpha)
assert abs(math.sinh(alpha / 2) - 1 / (2 * k)) < 1e-12

# Fourier transform of the potential
for q in (0.7, 2.0, 4.0):
    transform = 4 * math.pi * g / q * np.sum(
        r_weight * np.sin(q * r_grid) * np.exp(-r_grid))
    assert abs(transform - 4 * math.pi * g / (q**2 + 1)) < 1e-10

# Radial definition against Q_l, on and off shell
for k1, k2 in ((k, k), (k, k_off), (0.6, 1.7)):
    for l in range(0, 13):
        formula = g * legendre_q(l, argument(k1, k2)) / (2 * k1 * k2)
        assert abs(radial_element(l, k1, k2) / formula - 1) < 1e-7

# Angular projection, closed forms and the positive integral for Q_l


def weight_function(x, z):
    return (1 - x * x) / (2 * (z - x))


for z in (z_on, z_off):
    for l in (0, 1, 2, 5, 9):
        projected = 0.5 * quad(lambda x: eval_legendre(l, x) / (z - x),
                               -1, 1, epsabs=1e-13, epsrel=1e-12)[0]
        assert abs(projected - legendre_q(l, z)) < 1e-10
    for l in (0, 3, 10, 40):
        positive = quad(lambda x: weight_function(x, z)**l / (2 * (z - x)),
                        -1, 1, epsabs=0, epsrel=1e-10, limit=200)[0]
        assert abs(positive / legendre_q(l, z) - 1) < 1e-8
q0_closed = 0.5 * math.log((z_on + 1) / (z_on - 1))
assert abs(q0_closed - legendre_q(0, z_on)) < 1e-11
assert abs(z_on * q0_closed - 1 - legendre_q(1, z_on)) < 1e-11

# Maximum of the weight function and its curvature there
peak = minimize_scalar(lambda x: -weight_function(x, z_on),
                       bounds=(-1, 1), method="bounded",
                       options={"xatol": 1e-10})
assert abs(peak.x - decay) < 1e-6 and abs(-peak.fun - decay) < 1e-11
h = 1e-3
curvature = (weight_function(decay + h, z_on) - 2 * decay
             + weight_function(decay - h, z_on)) / h**2
assert abs(curvature * math.sinh(alpha) + 1) < 1e-4

# Strict exponential bound and rising ratios, from the radial integrals
elements = np.array([radial_element(l, k, k) for l in range(21)])
ratios = elements[1:] / elements[:-1]
assert np.all(ratios > 0) and np.all(ratios < decay)
assert np.all(np.diff(ratios) > 0)


def laplace_q(l):
    return (math.sqrt(math.pi / (2 * l * math.sinh(alpha)))
            * math.exp(-(l + 0.5) * alpha))


# Relative error of the asymptotic form must shrink as 1/l
scaled_error = [l * (legendre_q(l, z_on) / laplace_q(l) - 1)
                for l in (40, 80)]
assert abs(scaled_error[0] / scaled_error[1] - 1) < 0.1
assert abs(scaled_error[1]) / 80 < 0.02

# Low-energy law from the radial definition; high-energy decay constant
k_low = 0.01
for l in (0, 1, 2):
    double_factorial = math.prod(range(1, 2 * l + 2, 2))
    law = (-g / k_low * math.factorial(l) / double_factorial
           * (2 * k_low**2)**(l + 1))
    direct = -2 * k_low * radial_element(l, k_low, k_low)
    assert abs(direct / law - 1) < 2e-3
assert abs(10 * math.acosh(argument(10.0, 10.0)) - 1) < 1e-3
assert abs(math.exp(-math.acosh(argument(0.01, 0.01))) / 1e-4 - 1) < 1e-3

# Full phase shifts: Born limit at weak coupling, and trend with l
for l in (0, 1, 2):
    weak = g / 50
    born_weak = -2 * k * radial_element(l, k, k, weak)
    assert abs(full_tangent(l, k, weak) / born_weak - 1) < 0.01
full = {l: full_tangent(l, k, g) for l in (0, 2, 4, 6, 8)}
deviation = {l: full[l] / born_phase(l, k) - 1 for l in full}
assert abs(deviation[4]) > abs(deviation[6]) > abs(deviation[8])
assert abs(deviation[8]) < 0.02

# Partial-wave sums against the closed Born amplitude and cross section
phases = np.array([born_phase(l, k) for l in range(71)])
orders = np.arange(71)
cos_angle = 0.5
q_squared = 2 * k**2 * (1 - cos_angle)
amplitude = -2 * g / (q_squared + 1)
amplitude_sum = np.sum((2 * orders + 1) * phases
                       * eval_legendre(orders, cos_angle)) / k
assert abs(amplitude_sum - amplitude) < 1e-10
sigma_terms = 4 * math.pi / k**2 * (2 * orders + 1) * phases**2
sigma = 2 * math.pi * quad(
    lambda c: (2 * g / (2 * k**2 * (1 - c) + 1))**2, -1, 1)[0]
sigma_closed = (2 * g)**2 * 4 * math.pi / (1 + 4 * k**2)
assert abs(sigma - sigma_closed) < 1e-9
assert abs(np.sum(sigma_terms) - sigma_closed) < 1e-9
assert abs(sigma_terms[61] / sigma_terms[60] / decay**2 - 1) < 0.01

print("Units: hbar = m = mu = 1; phases in rad")
print(f"g = {g}, k = {k} mu, off-shell k' = {k_off} mu")
print(f"on-shell z = {z_on:.6f}, off-shell z = {z_off:.6f}")
print(f"alpha = {alpha:.6f}, exp(-alpha) = {decay:.6f}")
print(f"sinh(alpha) = {math.sinh(alpha):.6f}")
print("off-shell V_l(k',k) [hbar^2/(m mu)]: radial integral, Q_l formula")
for l in (0, 1, 2, 5):
    formula = g * legendre_q(l, z_off) / (2 * k * k_off)
    print(f" l={l}: {radial_element(l, k, k_off):.8f} {formula:.8f}")
print("on shell: l, Q_l, Born phase, Laplace estimate of phase")
for l in (0, 1, 2, 3, 4, 6, 8, 10, 20):
    estimate = f"{-g / k * laplace_q(l):.4e}" if l else "none"
    print(f" {l:2d} {legendre_q(l, z_on):.6e} {phases[l]:.6e} {estimate}")
print("ratio of Born phases, l+1 to l")
for l in (0, 1, 4, 9, 19):
    print(f" l={l:2d}: {ratios[l]:.6f}")
print("full equation: l, tan(delta), delta, tan(delta)/Born - 1 in %")
for l in full:
    print(f" {l} {full[l]:.6e} {math.atan(full[l]):.6e}"
          f" {100 * deviation[l]:.3f}")
print("decay constant: k/mu, alpha, mu/k, exp(-alpha), (k/mu)^2")
for k1 in (0.1, 0.5, 1.0, 2.0, 10.0):
    a = math.acosh(argument(k1, k1))
    print(f" {k1:4.1f} {a:.5f} {1 / k1:.5f} {math.exp(-a):.6f} {k1**2:.4f}")
print(f"Born amplitude at 60 degrees = {amplitude:.6f} 1/mu")
print(f" its partial-wave sum = {amplitude_sum:.6f} 1/mu")
print(f"Born cross section = {sigma_closed:.6f} 1/mu^2")
print("share of cross section from waves 0..L, in %")
for top in (0, 1, 2, 4, 8):
    share = 100 * np.sum(sigma_terms[:top + 1]) / sigma_closed
    print(f" L={top}: {share:.4f}")
print("success")
```

It prints:

```
Units: hbar = m = mu = 1; phases in rad
g = -0.5, k = 2.0 mu, off-shell k' = 3.0 mu
on-shell z = 1.125000, off-shell z = 1.166667
alpha = 0.494933, exp(-alpha) = 0.609612
sinh(alpha) = 0.515388
off-shell V_l(k',k) [hbar^2/(m mu)]: radial integral, Q_l formula
 l=0: -0.05343644 -0.05343644
 l=1: -0.02067585 -0.02067585
 l=2: -0.00946452 -0.00946452
 l=5: -0.00120330 -0.00120330
on shell: l, Q_l, Born phase, Laplace estimate of phase
  0 1.416607e+00 3.541517e-01 none
  1 5.936825e-01 1.484206e-01 2.0774e-01
  2 2.935359e-01 7.338397e-02 8.9547e-02
  3 1.545915e-01 3.864787e-02 4.4572e-02
  4 8.420002e-02 2.105001e-02 2.3531e-02
  6 2.642405e-02 6.606013e-03 7.1401e-03
  8 8.658359e-03 2.164590e-03 2.2980e-03
 10 2.910361e-03 7.275902e-04 7.6382e-04
 20 1.493308e-05 3.733271e-06 3.8284e-06
ratio of Born phases, l+1 to l
 l= 0: 0.419088
 l= 1: 0.494432
 l= 4: 0.556198
 l= 9: 0.581235
 l=19: 0.594933
full equation: l, tan(delta), delta, tan(delta)/Born - 1 in %
 0 3.957443e-01 3.768323e-01 11.744
 2 7.542030e-02 7.527778e-02 2.775
 4 2.125382e-02 2.125062e-02 0.968
 6 6.629667e-03 6.629570e-03 0.358
 8 2.167501e-03 2.167497e-03 0.134
decay constant: k/mu, alpha, mu/k, exp(-alpha), (k/mu)^2
  0.1 4.62488 10.00000 0.009805 0.0100
  0.5 1.76275 2.00000 0.171573 0.2500
  1.0 0.96242 1.00000 0.381966 1.0000
  2.0 0.49493 0.50000 0.609612 4.0000
 10.0 0.09996 0.10000 0.904875 100.0000
Born amplitude at 60 degrees = 0.200000 1/mu
 its partial-wave sum = 0.200000 1/mu
Born cross section = 0.739198 1/mu^2
share of cross section from waves 0..L, in %
 L=0: 53.3049
 L=1: 81.3915
 L=2: 92.8351
 L=4: 98.9736
 L=8: 99.9798
success
```
